# Matching InGaAs to InP with Vegard's law: a numerical check

```python
"""Result under test: In(x)Ga(1-x)As matches InP at
x = (a_InP - a_GaAs)/(a_InAs - a_GaAs), about 0.53, by Vegard's law.
x is the indium fraction of group-III sites; a is a cubic lattice constant.
Misfit f = (a_film - a_substrate)/a_substrate.
Vegard's law is tested by relaxing random crystals with Keating forces:
alpha_force resists bond stretching, beta_force resists bond bending.
Force constants and thermal expansion coefficients are rough typical values.
The Keating energy lacks realistic anharmonicity, which could make the shift of
the matching x about three times smaller than this model gives.
"""
import itertools
import numpy as np
from scipy.optimize import minimize
from scipy.sparse import csr_matrix

A_GAAS, A_INAS, A_INP = 5.653, 6.058, 5.869   # angstrom, given
DIFFERENCE = A_INAS - A_GAAS


def vegard(x, a_ga=A_GAAS, a_in=A_INAS):
    return (1 - x) * a_ga + x * a_in


def matching_fraction(a_ga, a_in, a_sub):
    return (a_sub - a_ga) / (a_in - a_ga)


# ---------- periodic zincblende crystal, coordinates in quarter cells ----------
CELLS = 3
PERIOD = 4 * CELLS
fcc = np.array([[0, 0, 0], [0, 2, 2], [2, 0, 2], [2, 2, 0]])
cation_sites = np.array([4 * np.array(c) + p
                         for c in itertools.product(range(CELLS), repeat=3)
                         for p in fcc])
N_CATION = len(cation_sites)
site_index = {tuple(p % PERIOD): i for i, p in enumerate(cation_sites)}
bond_steps = np.array([[-1, -1, -1], [1, 1, -1], [1, -1, 1], [-1, 1, 1]])
bond_cation, bond_anion, bond_ideal = [], [], []
for anion, site in enumerate(cation_sites + 1):
    for step in bond_steps:
        bond_cation.append(site_index[tuple((site + step) % PERIOD)])
        bond_anion.append(anion)
        bond_ideal.append(step / 4)
bond_cation = np.array(bond_cation)
bond_anion = np.array(bond_anion)
bond_ideal = np.array(bond_ideal)
N_BOND = len(bond_cation)

# pairs of bonds that meet at an atom, for both kinds of atom
angle_pairs = []
for owner in (bond_cation, bond_anion):
    for atom in range(N_CATION):
        meeting = np.flatnonzero(owner == atom)
        assert len(meeting) == 4
        angle_pairs.extend(itertools.combinations(meeting, 2))
first, second = np.array(angle_pairs).T
N_ANGLE = len(first)

rows = np.arange(N_BOND)
bond_from_atoms = csr_matrix(
    (np.r_[np.ones(N_BOND), -np.ones(N_BOND)],
     (np.r_[rows, rows], np.r_[bond_cation, N_CATION + bond_anion])),
    shape=(N_BOND, 2 * N_CATION))
atoms_from_bond = bond_from_atoms.T.tocsr()
columns = np.arange(N_ANGLE)
collect_first = csr_matrix((np.ones(N_ANGLE), (first, columns)),
                           shape=(N_BOND, N_ANGLE))
collect_second = csr_matrix((np.ones(N_ANGLE), (second, columns)),
                            shape=(N_BOND, N_ANGLE))
CELL_SCALE = np.sqrt(N_BOND)   # balances the lattice variable in the minimizer


def bond_vectors(variables):
    a = variables[0] / CELL_SCALE
    shifts = variables[1:].reshape(-1, 3)
    return a * bond_ideal + bond_from_atoms @ shifts


def make_energy(is_indium, a_ga, a_in, alpha_force, beta_force):
    """Keating energy and gradient; force tuples are (GaAs, InAs)."""
    kind = is_indium[bond_cation].astype(int)
    length = np.sqrt(3) / 4 * np.array([a_ga, a_in])[kind]
    stretch = np.array(alpha_force)[kind]
    bend_bond = np.array(beta_force)[kind]
    product = length[first] * length[second]
    bend = (bend_bond[first] + bend_bond[second]) / 2

    def energy(variables):
        d = bond_vectors(variables)
        s = np.sum(d * d, axis=1) - length**2
        t = np.sum(d[first] * d[second], axis=1) + product / 3
        value = (np.sum(3 * stretch / (8 * length**2) * s**2)
                 + np.sum(3 * bend / (8 * product) * t**2))
        slope = (3 * stretch / (2 * length**2) * s)[:, None] * d
        weight = (3 * bend / (4 * product) * t)[:, None]
        slope += collect_first @ (weight * d[second])
        slope += collect_second @ (weight * d[first])
        cell_slope = np.sum(slope * bond_ideal) / CELL_SCALE
        return value, np.r_[cell_slope, (atoms_from_bond @ slope).ravel()]
    return energy


rng = np.random.default_rng(7)


def relax(is_indium, a_ga, a_in, alpha_force, beta_force):
    energy = make_energy(is_indium, a_ga, a_in, alpha_force, beta_force)
    start = np.r_[CELL_SCALE * (a_ga + a_in) / 2,
                  rng.normal(0, 0.01, 6 * N_CATION)]
    result = minimize(energy, start, jac=True, method="L-BFGS-B",
                      options=dict(maxiter=3000, maxfun=6000, maxcor=20,
                                   ftol=1e-15, gtol=1e-6))
    assert np.max(np.abs(energy(result.x)[1])) < 1e-3
    lengths = np.linalg.norm(bond_vectors(result.x), axis=1)
    return result.x[0] / CELL_SCALE, lengths


ALPHA = (40.0, 35.0)   # N/m, rough: GaAs, InAs
BETA = (9.0, 6.0)      # N/m, rough: GaAs, InAs
EQUAL_ALPHA = (np.mean(ALPHA),) * 2
EQUAL_BETA = (np.mean(BETA),) * 2

# ---------- composition from Vegard's law, checked by integer counting ----------
x_match = matching_fraction(A_GAAS, A_INAS, A_INP)
ga_int, in_int, sub_int = [round(1000 * a) for a in (A_GAAS, A_INAS, A_INP)]
n_total, n_inas = next((n, k) for n in range(1, 1000) for k in range(n + 1)
                       if k * in_int + (n - k) * ga_int == n * sub_int)
assert abs(n_inas / n_total - x_match) < 1e-10

# ---------- input rounding: formula against all corners ----------
HALF_DIGIT = 0.0005
corners = [matching_fraction(A_GAAS + i * HALF_DIGIT, A_INAS + j * HALF_DIGIT,
                             A_INP + k * HALF_DIGIT)
           for i, j, k in itertools.product((-1, 1), repeat=3)]
x_uncertainty = 2 * HALF_DIGIT / DIFFERENCE
corner_error = max(abs(x - x_match) for x in corners)
assert abs(corner_error / x_uncertainty - 1) < 0.01   # first-order formula


# ---------- misfits ----------
def misfit(a_film, a_sub=A_INP):
    return (a_film - a_sub) / a_sub


f_rounded = misfit(vegard(0.53))
f_per_percent = 0.01 * DIFFERENCE / A_INP
assert abs(misfit(vegard(x_match + 0.01)) - f_per_percent) < 1e-12
assert misfit(A_GAAS) < 0 < misfit(A_INAS)

# ---------- tests of the crystal model ----------
n_indium = round(x_match * N_CATION)
x_crystal = n_indium / N_CATION
samples = []
for _ in range(4):
    occupation = np.zeros(N_CATION, dtype=bool)
    occupation[rng.choice(N_CATION, n_indium, replace=False)] = True
    samples.append(occupation)

test_energy = make_energy(samples[0], A_GAAS, A_INAS, ALPHA, BETA)
point = np.r_[CELL_SCALE * A_INP, rng.normal(0, 0.03, 6 * N_CATION)]
direction = rng.normal(size=point.size)
direction /= np.linalg.norm(direction)
step = 1e-4
numeric = (test_energy(point + step * direction)[0]
           - test_energy(point - step * direction)[0]) / (2 * step)
analytic = test_energy(point)[1] @ direction
assert abs(numeric - analytic) < 1e-5 * (1 + abs(analytic))

for filled, expected in ((False, A_GAAS), (True, A_INAS)):
    a_pure, _ = relax(np.full(N_CATION, filled), A_GAAS, A_INAS, ALPHA, BETA)
    assert abs(a_pure - expected) < 1e-4


def mean_deviation(a_ga, a_in, alpha_force, beta_force):
    relaxed = [relax(s, a_ga, a_in, alpha_force, beta_force) for s in samples]
    deviations = np.array([r[0] for r in relaxed]) - vegard(x_crystal, a_ga, a_in)
    ga_bond = np.mean([r[1][~s[bond_cation]].mean()
                       for r, s in zip(relaxed, samples)])
    in_bond = np.mean([r[1][s[bond_cation]].mean()
                       for r, s in zip(relaxed, samples)])
    return deviations.mean(), np.ptp(deviations), ga_bond, in_bond


middle = (A_GAAS + A_INAS) / 2
dev_equal = mean_deviation(A_GAAS, A_INAS, EQUAL_ALPHA, EQUAL_BETA)[0]
dev_half = mean_deviation(middle - DIFFERENCE / 4, middle + DIFFERENCE / 4,
                          EQUAL_ALPHA, EQUAL_BETA)[0]
# A first-order deviation would halve; a second-order one falls fourfold.
assert abs(dev_half) < 0.35 * abs(dev_equal) + 1e-5

dev_real, spread, bond_ga, bond_in = mean_deviation(A_GAAS, A_INAS, ALPHA, BETA)
# Rough force constants: ask for agreement within a tenth of the end difference.
assert abs(dev_real) < 0.1 * DIFFERENCE
free_ga, free_in = np.sqrt(3) / 4 * A_GAAS, np.sqrt(3) / 4 * A_INAS
bond_retention = (bond_in - bond_ga) / (free_in - free_ga)
assert 0.5 < bond_retention < 1.0
x_shift_force = -dev_real / DIFFERENCE

# ---------- temperature: direct expansion against the linear formula ----------
EXP_GAAS, EXP_INAS, EXP_INP = 6.0e-6, 4.5e-6, 4.5e-6   # 1/K, rough
T_ROOM, T_GROWTH = 300.0, 800.0
rise = T_GROWTH - T_ROOM
hot_ga = A_GAAS * (1 + EXP_GAAS * rise)
hot_in = A_INAS * (1 + EXP_INAS * rise)
hot_sub = A_INP * (1 + EXP_INP * rise)
f_hot = misfit(vegard(x_match, hot_ga, hot_in), hot_sub)
exp_film = ((1 - x_match) * A_GAAS * EXP_GAAS
            + x_match * A_INAS * EXP_INAS) / vegard(x_match)
f_hot_linear = (exp_film - EXP_INP) * rise
assert abs(f_hot_linear / f_hot - 1) < 0.01
x_hot = matching_fraction(hot_ga, hot_in, hot_sub)

# ---------- printed numbers ----------
print(f"lattice constant GaAs, given: {A_GAAS:.3f} angstrom")
print(f"lattice constant InAs, given: {A_INAS:.3f} angstrom")
print(f"lattice constant InP, given: {A_INP:.3f} angstrom")
print(f"InP minus GaAs: {A_INP - A_GAAS:.3f} angstrom")
print(f"InAs minus GaAs: {DIFFERENCE:.3f} angstrom")
print(f"matching indium fraction x: {x_match:.4f}")
print(f"matching indium percentage: {100 * x_match:.1f} percent")
print(f"smallest exact count: {n_inas} InAs + {n_total - n_inas} GaAs"
      f" = {n_total} InP lengths")
print(f"common length of that count: {n_total * A_INP:.3f} angstrom")
print(f"assumed error of each input: {HALF_DIGIT:.4f} angstrom")
print(f"resulting bound on error of x: {x_uncertainty:.4f}")
print(f"range of x over all corners: {min(corners):.4f} to {max(corners):.4f}")
print(f"misfit of GaAs on InP: {100 * misfit(A_GAAS):.2f} percent")
print(f"misfit of InAs on InP: {100 * misfit(A_INAS):.2f} percent")
print(f"lattice constant at x = 0.53: {vegard(0.53):.4f} angstrom")
print(f"misfit at x = 0.53: {100 * f_rounded:.3f} percent")
print(f"misfit per 0.01 change of x: {100 * f_per_percent:.3f} percent")
print(f"crystal model: {2 * N_CATION} atoms, {len(samples)} random samples")
print(f"indium sites: {n_indium} of {N_CATION}, x = {x_crystal:.4f}")
print(f"stretch constants GaAs, InAs (rough): {ALPHA[0]:.0f}, {ALPHA[1]:.0f} N/m")
print(f"bend constants GaAs, InAs (rough): {BETA[0]:.0f}, {BETA[1]:.0f} N/m")
print(f"equal constants, stretch and bend: {EQUAL_ALPHA[0]:.1f},"
      f" {EQUAL_BETA[0]:.1f} N/m")
print(f"Vegard deviation, equal stiffness: {dev_equal:.5f} angstrom")
print(f"same, half the size difference: {dev_half:.5f} angstrom")
print(f"ratio half to full: {dev_half / dev_equal:.3f}")
print(f"Vegard deviation, unequal stiffness: {dev_real:.5f} angstrom")
print(f"spread between samples (max - min): {spread:.5f} angstrom")
print(f"shift of matching x, Keating model only: {x_shift_force:+.4f}")
print(f"free bonds Ga-As, In-As: {free_ga:.3f}, {free_in:.3f} angstrom")
print(f"alloy bonds Ga-As, In-As: {bond_ga:.3f}, {bond_in:.3f} angstrom")
print(f"share of bond difference kept: {100 * bond_retention:.0f} percent")
print(f"expansion GaAs, InAs, InP (rough): {EXP_GAAS * 1e6:.1f},"
      f" {EXP_INAS * 1e6:.1f}, {EXP_INP * 1e6:.1f} 1e-6/K")
print(f"room and growth temperature: {T_ROOM:.0f}, {T_GROWTH:.0f} K")
print(f"expansion of matched film: {exp_film * 1e6:.2f} 1e-6/K")
print(f"misfit at growth, direct: {100 * f_hot:.4f} percent")
print(f"misfit at growth, linear formula: {100 * f_hot_linear:.4f} percent")
print(f"x that would match at growth: {x_hot:.4f}")
print(f"shift of x from temperature: {x_hot - x_match:+.4f}")
print("tests ok")
```

It prints:

```
lattice constant GaAs, given: 5.653 angstrom
lattice constant InAs, given: 6.058 angstrom
lattice constant InP, given: 5.869 angstrom
InP minus GaAs: 0.216 angstrom
InAs minus GaAs: 0.405 angstrom
matching indium fraction x: 0.5333
matching indium percentage: 53.3 percent
smallest exact count: 8 InAs + 7 GaAs = 15 InP lengths
common length of that count: 88.035 angstrom
assumed error of each input: 0.0005 angstrom
resulting bound on error of x: 0.0025
range of x over all corners: 0.5309 to 0.5358
misfit of GaAs on InP: -3.68 percent
misfit of InAs on InP: 3.22 percent
lattice constant at x = 0.53: 5.8676 angstrom
misfit at x = 0.53: -0.023 percent
misfit per 0.01 change of x: 0.069 percent
crystal model: 216 atoms, 4 random samples
indium sites: 58 of 108, x = 0.5370
stretch constants GaAs, InAs (rough): 40, 35 N/m
bend constants GaAs, InAs (rough): 9, 6 N/m
equal constants, stretch and bend: 37.5, 7.5 N/m
Vegard deviation, equal stiffness: -0.00635 angstrom
same, half the size difference: -0.00159 angstrom
ratio half to full: 0.250
Vegard deviation, unequal stiffness: -0.01131 angstrom
spread between samples (max - min): 0.00051 angstrom
shift of matching x, Keating model only: +0.0279
free bonds Ga-As, In-As: 2.448, 2.623 angstrom
alloy bonds Ga-As, In-As: 2.470, 2.599 angstrom
share of bond difference kept: 74 percent
expansion GaAs, InAs, InP (rough): 6.0, 4.5, 4.5 1e-6/K
room and growth temperature: 300, 800 K
expansion of matched film: 5.17 1e-6/K
misfit at growth, direct: 0.0336 percent
misfit at growth, linear formula: 0.0337 percent
x that would match at growth: 0.5284
shift of x from temperature: -0.0049
tests ok
```
